# Radial Oxide Etching under a Plate: Return to the Reaction-Limited Speed: verification in Python

```python
"""Etching of an oxide disc inward from its rim beneath an impermeable plate.

Result under test (quasi-steady, first-order wall reaction):
    v/v0 = 1 / (1 + Da*sigma*ln(1/sigma)),  which returns to 1 as sigma -> 0.
sigma = pillar radius / plate radius R;  Da = k*R/D;  k = wall rate constant;
D = HF diffusivity;  v0 = reaction-limited speed;
eps = c0/(nu*N) = v0/k, with c0 the rim concentration, nu the HF consumed per
oxide unit and N the molar density of the oxide.
At finite eps the final speed falls short of v0 by eps*Da**2/4 (leading order).
"""
import numpy as np
from scipy import constants
from scipy.integrate import quad, solve_ivp
from scipy.linalg import solve_banded
from scipy.optimize import brentq, minimize_scalar


def speed_formula(sigma, da):
    return 1.0 / (1.0 + da * sigma * np.log(1.0 / sigma))


def steady_front_concentration(sigma, da, geometry=1, cells=600):
    """Finite-volume steady diffusion; geometry 1 = disc, 0 = strip."""
    r = np.geomspace(sigma, 1.0, cells + 1)
    g = (0.5 * (r[1:] + r[:-1]))**geometry / np.diff(r)
    band = np.zeros((3, cells))
    band[1, 0] = g[0] + da * sigma**geometry
    band[1, 1:] = g[:-1] + g[1:]
    band[0, 1:] = -g[:-1]
    band[2, :-1] = -g[:-1]
    source = np.zeros(cells)
    source[-1] = g[-1]
    return solve_banded((1, 1), band, source)[0]


def moving_front(da, eps, sigmas, order=1, cells=300):
    """Full diffusion with storage, inflow and a moving front.

    Coordinate y = ln(r/R)/ln(sigma); the marching variable is ln(1/sigma).
    The wall rate is proportional to concentration**order.
    Returns speed/v0 and time in units of R^2/D at the requested sigmas.
    """
    y = np.linspace(0.0, 1.0, cells + 1)
    dy = y[1]
    yi = y[1:]

    def rhs(log_depth, state):
        sigma = np.exp(-log_depth)
        x2 = np.exp(-2.0 * log_depth * yi)
        rate = state[-2]**order
        front_speed = eps * da * rate
        ghost = state[-3] - 2.0 * dy * da * sigma * log_depth * rate
        c = np.concatenate(([1.0], state[:-1], [ghost]))
        c_y = (c[2:] - c[:-2]) / (2.0 * dy)
        c_yy = (c[2:] - 2.0 * c[1:-1] + c[:-2]) / dy**2
        out = np.empty_like(state)
        out[:-1] = (sigma / front_speed * c_yy / (log_depth**2 * x2)
                    + (yi / log_depth - sigma**2 / (log_depth * x2)) * c_y)
        out[-1] = sigma / front_speed
        return out

    start = 1e-3
    drop = da * np.exp(-start) * start
    initial = np.append(1.0 - drop / (1.0 + drop) * yi,
                        (1.0 - np.exp(-start)) / (eps * da))
    pattern = np.eye(cells + 1) + np.eye(cells + 1, k=1) + np.eye(cells + 1, k=-1)
    pattern[:, cells - 1] = 1.0
    pattern[cells - 1, cells - 2] = 1.0
    depths = np.log(1.0 / np.asarray(sigmas))
    sol = solve_ivp(rhs, (start, depths[-1]), initial, method="BDF",
                    t_eval=depths, rtol=1e-7, atol=1e-9, jac_sparsity=pattern)
    assert sol.success
    return sol.y[-2]**order, sol.y[-1]


# ---------------- worked example: inputs in um, s, mol/L ----------------
R = 2000.0                    # plate radius, um
gap = 2.0                     # oxide thickness, um
D = 1500.0                    # HF diffusivity, um^2/s
c0 = 5.0                      # HF at the rim, mol/L
v0_min = 3.0                  # reaction-limited speed, um/min
density, molar_mass, nu = 2.2, 60.08, 6    # g/cm^3, g/mol, HF per SiO2
layer = 100.0                 # unstirred layer outside the rim, um

N = 1000.0 * density / molar_mass
v0 = v0_min / constants.minute
eps = c0 / (nu * N)
k = v0 / eps
Da = k * R / D

# ---------------- tests of the quasi-steady law ----------------
for sigma in (0.9, 0.5, 0.1, 1e-2, 1e-4):
    for da in (0.5, Da, 30.0):
        numeric = steady_front_concentration(sigma, da)
        assert abs(numeric / speed_formula(sigma, da) - 1) < 2e-4
        strip = steady_front_concentration(sigma, da, geometry=0)
        assert abs(strip * (1 + da * (1 - sigma)) - 1) < 2e-4
assert steady_front_concentration(1e-6, Da) > 0.9999

slowest = minimize_scalar(lambda q: steady_front_concentration(q, Da),
                          bounds=(0.05, 0.95), method="bounded",
                          options={"xatol": 1e-7})
assert abs(slowest.x - np.exp(-1)) < 1e-3
assert abs(slowest.fun - 1 / (1 + Da / np.e)) < 1e-4

# Infinitely fast wall reaction: the supply-limited speed diverges.
for sigma in (0.1, 1e-2, 1e-3):
    supply = 1e9 * steady_front_concentration(sigma, 1e9)
    assert abs(supply * sigma * np.log(1 / sigma) - 1) < 2e-4


def time_formula(sigma, da):
    """Etch time in units of R/v0."""
    return (1 - sigma + da * ((1 - sigma**2) / 4
                             - sigma**2 / 2 * np.log(1 / sigma)))


for sigma in (0.5, 0.1, 1e-5):
    numeric = quad(lambda q: 1 / steady_front_concentration(q, Da),
                   sigma, 1.0, epsabs=1e-7, epsrel=1e-7)[0]
    assert abs(numeric / time_formula(sigma, Da) - 1) < 2e-4
total_qs = R / v0 * (1 + Da / 4)

# ---------------- tests with storage and a moving front ----------------
check = [0.5, np.exp(-1), 0.1, 1e-7]
ratios = []
for small in (1e-3, 2.5e-4):
    speed, clock = moving_front(Da, small, check)
    ratios.append((1 - speed[-1]) / (small * Da**2 / 4))
assert abs(ratios[1] - 1) < 0.03
assert abs(ratios[1] - 1) < abs(ratios[0] - 1)
assert np.max(np.abs(speed[:3] - speed_formula(np.array(check[:3]), Da))) < 2e-3
assert abs(clock[-1] * 2.5e-4 * Da / (1 + Da / 4) - 1) < 2e-3

speed_sq, _ = moving_front(Da, 2.5e-4, check, order=2)
ratio_sq = (1 - speed_sq[-1]) / (2.5e-4 * Da**2 / 4)
assert abs(ratio_sq - 2) < 0.08

# ---------------- the example with its own eps ----------------
table = np.array([0.9, 0.7, 0.5, np.exp(-1), 0.2, 0.1, 0.03, 0.01, 1e-3, 1e-5])
full, full_clock = moving_front(Da, eps, table)
coarse, _ = moving_front(Da, eps, table, cells=150)
assert np.max(np.abs(full - coarse)) < 1e-3
full_sq, _ = moving_front(Da, eps, table, order=2)
large, _ = moving_front(10 * Da, eps, table)
assert full[-1] > 0.9 and full[-1] > full[3]
assert large[-1] < 0.9 < speed_formula(table[-1], 10 * Da)

regain = {p: R * brentq(lambda q: speed_formula(q, Da) - p, 1e-12, np.exp(-1))
          for p in (0.90, 0.95)}
spread = gap / (np.pi / 2) * np.log(layer / gap)
with_rim = 1 / (1 + Da * np.exp(-1) * (1 + spread / R))
c_slow = c0 / (1 + Da / np.e)
product = (c0 - c_slow) / nu
hour = constants.hour

print(f"plate radius R = {R:.0f} um, gap height = {gap:.0f} um")
print(f"HF diffusivity D = {D:.0f} um^2/s, rim HF c0 = {c0:.1f} mol/L")
print(f"oxide density = {density} g/cm^3, molar mass = {molar_mass} g/mol")
print(f"oxide molar density N = {N:.2f} mol/L, HF per oxide unit = {nu}")
print(f"reaction-limited speed v0 = {v0_min:.2f} um/min = {v0:.4f} um/s")
print(f"eps = c0/(nu N) = {eps:.5f} (no unit)")
print(f"wall rate constant k = {k:.3f} um/s")
print(f"Da = k R/D = {Da:.3f}, eps*Da^2 = {eps*Da**2:.4f} (no unit)")
print("pillar radius (um) | v/v0 quasi-steady | v/v0 full | v/v0 strip")
for q, f in zip(table, full):
    print(f"  {q*R:9.3f} | {speed_formula(q, Da):.4f} | {f:.4f} | "
          f"{1/(1+Da*(1-q)):.4f}")
print(f"slowest point, quasi-steady: s = R/e = {R/np.e:.1f} um")
print(f"slowest speed, quasi-steady = {v0_min/(1+Da/np.e):.3f} um/min")
print(f"HF at the front there = {c_slow:.3f} mol/L")
print(f"final speed, full solution = {v0_min*full[-1]:.3f} um/min")
print(f"etch time without diffusion drop = {R/v0/hour:.2f} h")
print(f"etch time, quasi-steady = {total_qs/hour:.2f} h")
print(f"etch time, full solution = {full_clock[-1]*R**2/D/hour:.2f} h")
print(f"diffusion time R^2/D = {R**2/D/hour:.3f} h")
for p, radius in regain.items():
    print(f"quasi-steady speed regains {100*p:.0f}% of v0 at s = {radius:.2f} um")
print(f"memory deficit, leading formula eps*Da^2/4 = {100*eps*Da**2/4:.2f} %")
print(f"memory deficit, full solution = {100*(1-full[-1]):.2f} %")
print(f"deficit/(eps Da^2/4) at eps=1e-3: {ratios[0]:.4f}")
print(f"deficit/(eps Da^2/4) at eps=2.5e-4: {ratios[1]:.4f}")
print(f"same ratio, quadratic kinetics, eps=2.5e-4: {ratio_sq:.4f}")
print(f"quadratic kinetics, full: v/v0 at R/e = {full_sq[3]:.4f}")
print(f"quadratic kinetics, full: final v/v0 = {full_sq[-1]:.4f}")
print(f"plate of radius {10*R/1000:.0f} mm: Da = {10*Da:.2f}, "
      f"eps*Da^2 = {100*eps*Da**2:.2f}")
print(f"  final v/v0: full = {large[-1]:.4f}, "
      f"quasi-steady = {speed_formula(table[-1], 10*Da):.4f}")
print(f"unstirred layer outside rim = {layer:.0f} um")
print(f"rim spreading resistance as extra length = {spread:.2f} um")
print(f"  it lowers the slowest speed by "
      f"{100*(1-with_rim*(1+Da/np.e)):.3f} %")
print(f"dissolved product at front, slowest point, equal D = {product:.3f} mol/L")
print("all good")
```

Running it gives:

```
plate radius R = 2000 um, gap height = 2 um
HF diffusivity D = 1500 um^2/s, rim HF c0 = 5.0 mol/L
oxide density = 2.2 g/cm^3, molar mass = 60.08 g/mol
oxide molar density N = 36.62 mol/L, HF per oxide unit = 6
reaction-limited speed v0 = 3.00 um/min = 0.0500 um/s
eps = c0/(nu N) = 0.02276 (no unit)
wall rate constant k = 2.197 um/s
Da = k R/D = 2.929, eps*Da^2 = 0.1953 (no unit)
pillar radius (um) | v/v0 quasi-steady | v/v0 full | v/v0 strip
   1800.000 | 0.7826 | 0.7829 | 0.7734
   1400.000 | 0.5776 | 0.5781 | 0.5322
   1000.000 | 0.4962 | 0.4965 | 0.4057
    735.759 | 0.4813 | 0.4810 | 0.3507
    400.000 | 0.5147 | 0.5127 | 0.2991
    200.000 | 0.5972 | 0.5919 | 0.2750
     60.000 | 0.7644 | 0.7494 | 0.2603
     20.000 | 0.8811 | 0.8567 | 0.2564
      2.000 | 0.9802 | 0.9466 | 0.2547
      0.020 | 0.9997 | 0.9644 | 0.2545
slowest point, quasi-steady: s = R/e = 735.8 um
slowest speed, quasi-steady = 1.444 um/min
HF at the front there = 2.407 mol/L
final speed, full solution = 2.893 um/min
etch time without diffusion drop = 11.11 h
etch time, quasi-steady = 19.25 h
etch time, full solution = 19.29 h
diffusion time R^2/D = 0.741 h
quasi-steady speed regains 90% of v0 at s = 15.64 um
quasi-steady speed regains 95% of v0 at s = 6.23 um
memory deficit, leading formula eps*Da^2/4 = 4.88 %
memory deficit, full solution = 3.56 %
deficit/(eps Da^2/4) at eps=1e-3: 0.9719
deficit/(eps Da^2/4) at eps=2.5e-4: 0.9997
same ratio, quadratic kinetics, eps=2.5e-4: 1.9811
quadratic kinetics, full: v/v0 at R/e = 0.3661
quadratic kinetics, full: final v/v0 = 0.9416
plate of radius 20 mm: Da = 29.29, eps*Da^2 = 19.53
  final v/v0: full = 0.6709, quasi-steady = 0.9966
unstirred layer outside rim = 100 um
rim spreading resistance as extra length = 4.98 um
  it lowers the slowest speed by 0.129 %
dissolved product at front, slowest point, equal D = 0.432 mol/L
all good
```
